# Kerr oscillation threshold of a silicon nitride ring resonator: verification in Python

```python
"""Kerr parametric oscillation threshold of a critically coupled ring.

Result under test: P_th = pi n^2 V / (2 lambda n2 Q^2)
  P_th   least pump power in the bus waveguide (W), given a mode pair that
         the dispersion matches exactly
  n      group index (equal to the phase index in the main example)
  V      effective area A times circumference (m^3), with A defined so that
         n2 times power over A is the change of the mode's effective index
  lambda vacuum wavelength (m);  n2  nonlinear index (m^2/W)
  Q      loaded quality factor;  kappa = omega/Q  energy decay rate (1/s)
  g      Kerr shift of the resonance per photon (rad/s)
  D2     second-order dispersion of the mode frequencies (rad/s)
Detuning is cold resonance minus laser frequency.
"""
import numpy as np
from scipy.constants import c, hbar, e, pi
from scipy.optimize import brentq, minimize_scalar

wavelength = 1550e-9
Q = 1.0e6
n = 2.0
volume = 628e-18
n2 = 2.4e-19
area = 1e-12
length = volume / area
D2 = 2 * pi * 3e6

omega = 2 * pi * c / wavelength
kappa = omega / Q
kappa_ex = kappa / 2
round_trip = n * length / c
D1 = 2 * pi / round_trip


def shift_per_photon(group_index):
    return hbar * omega**2 * c * n2 / (group_index**2 * volume)


def threshold(group_index, loaded_q):
    return pi * group_index**2 * volume / (2 * wavelength * n2 * loaded_q**2)


g = shift_per_photon(n)
P_th = threshold(n, Q)
photons = kappa / (2 * g)
P_circ = photons * hbar * omega / round_trip

# Kerr shift: solve the resonance condition with an intensity-dependent index.
for group_index in (2.0, 2.1):
    slope = (group_index - n) / omega
    intensity = photons * hbar * omega * c / (group_index * length * area)

    def resonance_condition(x):
        return (omega + x) * (n + slope * x + n2 * intensity) - omega * n

    root = brentq(resonance_condition, -1e10, 1e10, xtol=1e-2)
    expected = shift_per_photon(group_index) * photons
    assert abs(-root / expected - 1) < 1e-5

# Ring as a coupler plus a lossy loop: sum the waves of all round trips.
theta = kappa_ex * round_trip
t_amp = np.sqrt(1 - theta)
trips = np.arange(20000)


def circulating_field(phase):
    terms = (t_amp**2 * np.exp(1j * phase)) ** trips
    return 1j * np.sqrt(theta) * np.sum(terms)


peak = abs(circulating_field(0.0))**2
half_phase = brentq(
    lambda p: abs(circulating_field(p))**2 - peak / 2, 0, 10 * theta)
assert abs(2 * half_phase / round_trip / kappa - 1) < 5e-3
assert abs(peak * P_th / P_circ - 1) < 5e-3
transmitted = t_amp + 1j * np.sqrt(theta) * t_amp * circulating_field(0.0)
assert abs(transmitted)**2 < 1e-10

# Time integration of all coupled modes, with the full Kerr term.
M = 32
mu = np.fft.fftfreq(M, 1 / M)
linear = -(kappa / 2 + 1j * (kappa / 2 + D2 * mu**2 / 2))


def evolve(power):
    """Return mode amplitudes at half time and at the end, and half time."""
    drive = np.zeros(M, complex)
    drive[0] = np.sqrt(kappa_ex * power / (hbar * omega))
    a = 2 * drive / kappa
    a[mu > 0] = 1e-5 * a[0]

    def rate(b):
        field = np.fft.ifft(b) * M
        kerr = np.fft.fft(np.abs(field)**2 * field) / M
        return linear * b + 1j * g * kerr + drive

    dt = 0.02 * 2 / kappa
    steps = 5000
    middle = None
    for step in range(steps):
        if step == steps // 2:
            middle = a.copy()
        k1 = rate(a)
        k2 = rate(a + dt / 2 * k1)
        k3 = rate(a + dt / 2 * k2)
        k4 = rate(a + dt * k3)
        a = a + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return middle, a, dt * (steps - steps // 2)


mode_ideal = np.sqrt(kappa / D2)
mode = int(round(mode_ideal))
powers = (0.99 * P_th, 1.01 * P_th)
growth = []
for power in powers:
    middle, final, duration = evolve(power)
    growth.append(np.log(abs(final[mode]) / abs(middle[mode])) / duration)
first_mode = 1 + int(np.argmax(np.abs(final[1:M // 2])))
assert growth[0] < 0 < growth[1]
assert first_mode == mode
P_sim = powers[0] - growth[0] * (powers[1] - powers[0]) / (
    growth[1] - growth[0])
# Tolerance: linear interpolation and the integer mode number.
assert abs(P_sim / P_th - 1) < 2e-3


# Lower bound on the power relative to P_th when d = D2 mu^2 / kappa is fixed.
# For d < 0 the pump state at the minimum is unstable, so the real onset is higher.
def dispersion_factor(d):
    def relative_power(u):
        s = np.sqrt(max(u * u - 1, 0.0))
        offset = np.clip(0.0, u - d - s, u - d + s)
        return u * (1 + offset**2)
    best = minimize_scalar(relative_power, bounds=(1, 5), method="bounded",
                           options={"xatol": 1e-10})
    return min(best.fun, relative_power(1.0))


# Independent road: eigenvalues of the sideband equations on a grid.
u, offset = np.meshgrid(np.linspace(0.8, 2.0, 301),
                        np.linspace(-0.2, 2.0, 551), indexing="ij")
for d in (1.0, 0.0, -1.0):
    mismatch = offset + d - u
    matrix = np.empty(u.shape + (2, 2), complex)
    matrix[..., 0, 0] = -1 - 1j * mismatch
    matrix[..., 0, 1] = 1j * u
    matrix[..., 1, 0] = -1j * u
    matrix[..., 1, 1] = -1 + 1j * mismatch
    unstable = np.linalg.eigvals(matrix).real.max(axis=-1) >= -1e-6
    grid_min = (u * (1 + offset**2))[unstable].min()
    # Tolerance: grid step 0.004 times the slope of the power.
    assert -1e-3 < grid_min - dispersion_factor(d) < 0.02
assert abs(dispersion_factor(0.0) - 8 / (3 * np.sqrt(3))) < 1e-6

d_example = D2 * mode**2 / kappa
factor_example = dispersion_factor(d_example)

# Effects left out of the model, sized with rough typical values.
absorbed_fraction = 0.10
oxide_thickness, oxide_conductivity, heated_width = 3e-6, 1.4, 5e-6
dn_dT = 2.5e-5
gap_eV = 4.0
facet_loss_dB = 2.0
R_heat = oxide_thickness / (oxide_conductivity * length * heated_width)
heating = absorbed_fraction * P_th * R_heat
heat_shift = omega / (2 * pi) * dn_dT * heating / n
two_photon_eV = 2 * hbar * omega / e
assert two_photon_eV < gap_eV

print(f"wavelength = {wavelength*1e9:.0f} nm")
print(f"loaded Q = {Q:.3g}")
print(f"index = {n:.2f}")
print(f"mode volume = {volume*1e18:.0f} um^3")
print(f"nonlinear index = {n2:.2e} m^2/W")
print(f"mode area = {area*1e12:.2f} um^2")
print(f"circumference = {length*1e6:.0f} um")
print(f"angular frequency = {omega:.4e} rad/s")
print(f"decay rate kappa = {kappa:.4e} 1/s")
print(f"linewidth kappa/(2 pi) = {kappa/(2*pi)/1e6:.1f} MHz")
print(f"mode spacing D1/(2 pi) = {D1/(2*pi)/1e9:.1f} GHz")
print(f"Kerr shift per photon g = {g:.3f} rad/s")
print(f"photons at threshold = {photons:.3e}")
print(f"circulating power at threshold = {P_circ:.2f} W")
print(f"power build-up = {P_circ/P_th:.0f}")
print(f"THRESHOLD, formula = {P_th:.5f} W = {P_th*1e3:.2f} mW")
print(f"threshold, time integration = {P_sim*1e3:.2f} mW")
print(f"amplitude growth rate at 0.99 P_th = {growth[0]:.2e} 1/s")
print(f"amplitude growth rate at 1.01 P_th = {growth[1]:.2e} 1/s")
print(f"laser below cold resonance by {kappa/(4*pi)/1e6:.1f} MHz")
print(f"dispersion D2/(2 pi) = {D2/(2*pi)/1e6:.1f} MHz")
print(f"ideal mode number = {mode_ideal:.2f}")
print(f"first oscillating mode number = {first_mode}")
print(f"d for this mode = {d_example:.4f}")
print(f"power factor for this mode = {factor_example:.6f}")
print(f"power factor at d = 0: {dispersion_factor(0.0):.4f}")
print(f"lower bound on power factor at d = -1: {dispersion_factor(-1.0):.3f}")
print(f"threshold bound at d = 0: {P_th*dispersion_factor(0.0)*1e3:.1f} mW")
print(f"formula, if Q were intrinsic: {threshold(n, Q/2)*1e3:.1f} mW")
print(f"formula, group index 2.1, same V: {threshold(2.1, Q)*1e3:.2f} mW")
print(f"formula, with loaded Q 10% lower: {threshold(n, 0.9*Q)*1e3:.2f} mW")
print(f"rough absorbed fraction = {absorbed_fraction:.2f}")
print(f"rough oxide thickness = {oxide_thickness*1e6:.1f} um")
print(f"rough oxide conductivity = {oxide_conductivity:.1f} W/(m K)")
print(f"rough heated width = {heated_width*1e6:.1f} um")
print(f"rough dn/dT = {dn_dT:.1e} 1/K")
print(f"thermal resistance = {R_heat:.0f} K/W")
print(f"heating at threshold = {heating:.2f} K")
print(f"thermal resonance shift = {heat_shift/1e9:.2f} GHz")
print(f"thermal shift in linewidths = {heat_shift/(kappa/(2*pi)):.1f}")
print(f"twice the photon energy = {two_photon_eV:.2f} eV")
print(f"rough band gap = {gap_eV:.1f} eV")
print(f"rough fibre-to-chip loss = {facet_loss_dB:.1f} dB")
print(f"power needed in fibre = {P_th*10**(facet_loss_dB/10)*1e3:.1f} mW")
print("all good")
```

Running it gives:

```
wavelength = 1550 nm
loaded Q = 1e+06
index = 2.00
mode volume = 628 um^3
nonlinear index = 2.40e-19 m^2/W
mode area = 1.00 um^2
circumference = 628 um
angular frequency = 1.2153e+15 rad/s
decay rate kappa = 1.2153e+09 1/s
linewidth kappa/(2 pi) = 193.4 MHz
mode spacing D1/(2 pi) = 238.7 GHz
Kerr shift per photon g = 4.461 rad/s
photons at threshold = 1.362e+08
circulating power at threshold = 4.17 W
power build-up = 393
THRESHOLD, formula = 0.01061 W = 10.61 mW
threshold, time integration = 10.61 mW
amplitude growth rate at 0.99 P_th = -6.19e+06 1/s
amplitude growth rate at 1.01 P_th = 5.79e+06 1/s
laser below cold resonance by 96.7 MHz
dispersion D2/(2 pi) = 3.0 MHz
ideal mode number = 8.03
first oscillating mode number = 8
d for this mode = 0.9927
power factor for this mode = 1.000018
power factor at d = 0: 1.5396
lower bound on power factor at d = -1: 4.027
threshold bound at d = 0: 16.3 mW
formula, if Q were intrinsic: 42.4 mW
formula, group index 2.1, same V: 11.69 mW
formula, with loaded Q 10% lower: 13.10 mW
rough absorbed fraction = 0.10
rough oxide thickness = 3.0 um
rough oxide conductivity = 1.4 W/(m K)
rough heated width = 5.0 um
rough dn/dT = 2.5e-05 1/K
thermal resistance = 682 K/W
heating at threshold = 0.72 K
thermal resonance shift = 1.75 GHz
thermal shift in linewidths = 9.0
twice the photon energy = 1.60 eV
rough band gap = 4.0 eV
rough fibre-to-chip loss = 2.0 dB
power needed in fibre = 16.8 mW
all good
```
